# Antisymmetric and symmetric anisotropic exchange between two orbital singlets

**Problem.** Two magnetic ions with spin $S$ have orbitally nondegenerate ground states. They are coupled by isotropic exchange, and each has spin–orbit coupling $\lambda\,\mathbf L\cdot\mathbf S$.

1. Find the Dzyaloshinskii–Moriya vector $\mathbf D$ to first order in $\lambda$ and first order in exchange.
2. Find the symmetric anisotropic exchange $G$ to second order in $\lambda$ and first order in exchange.
3. Express both through the shift $\Delta g$ of the $g$ factor for $d^3$ ions in a cubic field.
4. Evaluate them for a model Cr–O–Cr bond of YCrO$_3$.

## 1. Premises and conventions

Spin and orbital angular momenta are in units of $\hbar$. Greek and Latin component indices $\mu,\nu,a,c,d$ run over common axes $x,y,z$ for both ions, and repeated component indices are summed. The Hamiltonian is $H=H_0+V_{LS}+V_{ex}$.

- $H_0$ gives ion $i$ the orbital levels $|g\rangle$ (energy $E_g$, nondegenerate) and $|n\rangle$ (energy $E_n$), with $\Delta_n=E_n-E_g>0$. The energies of the two ions add. Primed labels belong to ion 2.
- $V_{LS}=\lambda(\mathbf L_1\cdot\mathbf S_1+\mathbf L_2\cdot\mathbf S_2)$. Each ion stays within one term of fixed $L$ and $S$.
- $V_{ex}=\mathcal J\,\mathbf S_1\cdot\mathbf S_2$, where $\mathcal J$ acts on the orbitals and has the real symmetric elements $J(nn';mm')=\langle nn'|\mathcal J|mm'\rangle$. Write $J=J(gg;gg)$; positive $J$ is antiferromagnetic.
- $|\lambda|$ and the exchange elements are small compared with the $\Delta_n$. Terms proportional to $\lambda J$ and $\lambda^2J$ are kept, where $J$ stands for any one exchange element.

The orbital states can be chosen real, because $H_0$ is real and spin-independent. Since $\mathbf L$ is Hermitian and imaginary in a real basis,

$$\langle g|\mathbf L|n\rangle=i\,\mathbf l_n,\qquad \langle n|\mathbf L|g\rangle=-i\,\mathbf l_n,\qquad \langle g|\mathbf L|g\rangle=0,$$

with real vectors $\mathbf l_n$. Likewise $\langle n|\mathbf L|m\rangle=i\,\mathbf k_{nm}$, with $\mathbf k_{nm}$ real and antisymmetric in $n,m$.

Let $P$ project on $|gg\rangle$ with all its spin states, and let $R=-\sum|e\rangle\langle e|/(E_e-E_{gg})$ run over the excited orbital pair states $e$. With $V=V_{LS}+V_{ex}$, canonical degenerate perturbation theory gives

$$H^{(1)}=PVP,\qquad H^{(2)}=PVRVP,$$
$$H^{(3)}=PVRVRVP-\tfrac12\{PVR^2VP,\;PVP\}.$$

Because $\langle g|\mathbf L|g\rangle=0$, the first order is $H^{(1)}=J\,\mathbf S_1\cdot\mathbf S_2$.

## 2. First order in $\lambda$: the vector $\mathbf D$

The terms of $H^{(2)}$ with one $V_{LS}$ and one $V_{ex}$ are needed. $V_{LS}$ changes the orbital of one ion at a time, so the intermediate state is $|ng\rangle$ or $|gn'\rangle$. For ion 1, with $J_n=J(ng;gg)$,

$$H^{(2)}_1=-\lambda\sum_n\frac{J_n}{\Delta_n}\Big[i\,\mathbf l_n\cdot\mathbf S_1\,(\mathbf S_1\cdot\mathbf S_2)-(\mathbf S_1\cdot\mathbf S_2)\,i\,\mathbf l_n\cdot\mathbf S_1\Big].$$

The bracket is $i\,\mathbf l_n\cdot[\mathbf S_1,\mathbf S_1\cdot\mathbf S_2]$. From $[S^a,S^c]=i\epsilon_{acd}S^d$,

$$[S_1^a,\mathbf S_1\cdot\mathbf S_2]=i\epsilon_{acd}S_1^dS_2^c=-i(\mathbf S_1\times\mathbf S_2)^a .$$

Hence

$$H_1^{(2)}=-\lambda\sum_n\frac{J_n}{\Delta_n}\,\mathbf l_n\cdot(\mathbf S_1\times\mathbf S_2).$$

For ion 2 the commutator is $[S_2^a,\mathbf S_1\cdot\mathbf S_2]=+i(\mathbf S_1\times\mathbf S_2)^a$, which reverses the sign. Inserting $\mathbf l_n=-i\langle g|\mathbf L|n\rangle$ gives $H^{(2)}=\mathbf D\cdot(\mathbf S_1\times\mathbf S_2)$ with

$$\boxed{\;\mathbf D=i\lambda\left[\sum_n\frac{\langle g|\mathbf L_1|n\rangle J(ng;gg)}{E_n-E_g}-\sum_{n'}\frac{\langle g|\mathbf L_2|n'\rangle J(gn';gg)}{E_{n'}-E_g}\right]\;}$$

The matrix elements of $\mathbf L$ are imaginary, so $\mathbf D$ is real.

**Inversion check.** Let inversion about the bond centre be a symmetry. It exchanges the ions and leaves the axial vector $\mathbf L$ unchanged. If the states of ion 2 are taken as the images of those of ion 1, the two sums are equal and $\mathbf D=0$.

## 3. Second order in $\lambda$: all terms linear in exchange

The terms with two $V_{LS}$ and one $V_{ex}$ come from $H^{(3)}$. They fall into two groups.

**Both spin–orbit factors on ion 1.** Define the real matrices

$$A_{\mu\nu}=\sum_{nm}\frac{l_n^\mu J(ng;mg)\,l_m^\nu}{\Delta_n\Delta_m},\qquad B_{\mu\nu}=\sum_n\frac{l_n^\mu l_n^\nu}{\Delta_n^2},$$
$$C_{\mu\nu}=-\sum_{nm}\frac{l_n^\mu k_{nm}^\nu J(mg;gg)}{\Delta_n\Delta_m}.$$

They belong to three positions of the exchange factor:

- $V_{ex}$ in the middle gives $A$, since $(i)(-i)=1$.
- $V_{ex}$ at an end gives $C$, since $(i)(i)=-1$.
- The subtracted anticommutator gives $B$, with $PV_{ex}P=J\,\mathbf S_1\cdot\mathbf S_2$.

The sum is $\lambda^2T^aS_2^a$, where, with $S^\mu$ acting on ion 1,

$$T^a=A_{\mu\nu}S^\mu S^aS^\nu-\tfrac12JB_{\mu\nu}\{S^\mu S^\nu,S^a\}+\big(C_{\mu\nu}S^\mu S^\nu S^a+\text{h.c.}\big).$$

**One spin–orbit factor on each ion.** If $V_{ex}$ stands in the middle, the product of orbital factors is $(i)(-i)=1$ and the term is

$$\lambda^2\sum_{nn'}\frac{J(ng;gn')}{\Delta_n\Delta_{n'}}(\mathbf l_n\cdot\mathbf S_1)(\mathbf S_1\cdot\mathbf S_2)(\mathbf l_{n'}\cdot\mathbf S_2)+\text{h.c.}$$

If $V_{ex}$ stands at an end, it excites both ions, and the two factors of $V_{LS}$ return them in either order. The denominators add to

$$\frac1{\Delta_n+\Delta_{n'}}\left(\frac1{\Delta_n}+\frac1{\Delta_{n'}}\right)=\frac1{\Delta_n\Delta_{n'}}.$$

With the orbital factor $(i)(i)=-1$ the term is

$$-\lambda^2\sum_{nn'}\frac{J(nn';gg)}{\Delta_n\Delta_{n'}}(\mathbf l_n\cdot\mathbf S_1)(\mathbf l_{n'}\cdot\mathbf S_2)(\mathbf S_1\cdot\mathbf S_2)+\text{h.c.}$$

## 4. Extracting the bilinear exchange

For $S>\tfrac12$ these products also contain operators of higher rank in one spin. The exchange tensor is the part linear in each spin. The vector part of an operator $X$ on one spin is defined by the trace projection

$$X\;\to\;\sum_c S^c\,\frac{\mathrm{Tr}(XS^c)}{\mathrm{Tr}(S_z^2)} .$$

**Two-ion terms.** In $S^\mu S^a=\tfrac12\{S^\mu,S^a\}+\tfrac i2\epsilon_{\mu ac}S^c$ the anticommutator is even under time reversal and has no vector part. Therefore

$$S_1^\mu S_1^aS_2^aS_2^\nu\to\left(\tfrac i2\right)^2\epsilon_{\mu ac}\epsilon_{a\nu d}S_1^cS_2^d=\tfrac14\left(\delta_{\mu\nu}\mathbf S_1\cdot\mathbf S_2-S_1^\nu S_2^\mu\right).$$

With the other order on ion 2, $S_1^\mu S_1^aS_2^\nu S_2^a$, the sign is reversed. This cancels the minus sign of the second two-ion term. The Hermitian conjugates double both, so the two-ion contribution is

$$\frac{\lambda^2}{2}\sum_{nn'}\frac{J(ng;gn')+J(nn';gg)}{\Delta_n\Delta_{n'}}\Big[\mathbf l_n\cdot\mathbf l_{n'}\,\mathbf S_1\cdot\mathbf S_2-(\mathbf l_{n'}\cdot\mathbf S_1)(\mathbf l_n\cdot\mathbf S_2)\Big].$$

**One-ion terms.** Since $A$ is symmetric, moving $S^a$ outward with the commutator gives

$$A_{\mu\nu}S^\mu S^aS^\nu=\tfrac12\{A_{\mu\nu}S^\mu S^\nu,S^a\}-\tfrac12\left(\mathrm{tr}A\;S^a-A_{ac}S^c\right).$$

For a symmetric traceless matrix $M$, rotational covariance fixes the vector part of the anticommutator up to one number $\eta$:

$$\tfrac12\{M_{\mu\nu}S^\mu S^\nu,S^a\}\to\eta\,M_{ac}S^c .$$

Take $M=\mathrm{diag}(-1,-1,2)$, so that $M_{\mu\nu}S^\mu S^\nu=3S_z^2-S(S+1)$, and set $a=z$. With $\mathrm{Tr}\,S_z^4/\mathrm{Tr}\,S_z^2=[3S(S+1)-1]/5$,

$$2\eta=\frac{3[3S(S+1)-1]}5-S(S+1)\quad\Rightarrow\quad \eta=\frac{4S(S+1)-3}{10}.$$

The antisymmetric part of $C$ gives a commutator, $i[\mathbf c\cdot\mathbf S,S^a]$ with $c_d=\tfrac12\epsilon_{\mu\nu d}C_{\mu\nu}$. That is a further antisymmetric exchange of order $\lambda^2J$, not a part of $G$. The symmetric part $C^s$ enters as $\{C^s_{\mu\nu}S^\mu S^\nu,S^a\}$, which contributes $2\eta C^s$.

Define $G$ as the symmetric traceless matrix in $\mathbf S_1\cdot G\cdot\mathbf S_2$. The trace parts only change the isotropic exchange constant. Collecting the pieces,

$$\boxed{\;G=\lambda^2\left[\sum_{i=1,2}\left(\eta\,(A_i-JB_i+2C_i^s)+\tfrac12A_i\right)-\tfrac12K^s\right]_{\text{traceless}}\;}$$

$$K_{\mu\nu}=\sum_{nn'}\frac{J(ng;gn')+J(nn';gg)}{\Delta_n\Delta_{n'}}\,l_{n'}^\mu l_n^\nu ,$$

where the superscript $s$ denotes the symmetric part and $A_2,B_2,C_2$ follow by exchanging the roles of the ions. Every contribution has two powers of $\lambda$, two energy denominators and one exchange element.

## 5. The $g$ shift as the measure of $\lambda/\Delta$

Take the spin $g$ factor as 2 and the Zeeman term as $\mu_B(\mathbf L+2\mathbf S)\cdot\mathbf B$. The second-order cross term between $\mu_B\mathbf L\cdot\mathbf B$ and $\lambda\mathbf L\cdot\mathbf S$ on one ion is

$$-2\lambda\mu_B\sum_n\frac{(\mathbf l_n\cdot\mathbf B)(\mathbf l_n\cdot\mathbf S)}{\Delta_n},\qquad\text{so}\qquad \Delta g_{\mu\nu}=-2\lambda\sum_n\frac{l_n^\mu l_n^\nu}{\Delta_n}.$$

**The $d^3$ ion.** Cr has 24 electrons, and Cr$^{3+}$ has the configuration $3d^3$. Hund's rules give $S=\tfrac32$ and $L=2+1+0=3$, the term $^4F$. The model places each ion in a cubic field whose lowest level is the singlet $A_2$; the octahedra of the two ions may be rotated relative to each other. In local cubic axes the singlet is

$$|g\rangle=\frac{|M_L=2\rangle-|M_L=-2\rangle}{\sqrt2},$$

up to a phase that makes it real. Then $\langle g|L_z^2|g\rangle=4$. The cubic rotations give

$$\langle g|L_\mu L_\nu|g\rangle=4\delta_{\mu\nu},$$

which holds in any rotated axes as well. Since $\mathbf L$ transforms as $T_1$ and $A_2\otimes T_1=T_2$, the states reached from $|g\rangle$ belong to $T_2$, at energy $\Delta$. An orthonormal real set along the common axes is

$$|n_\mu\rangle=\tfrac i2L_\mu|g\rangle,\qquad \langle g|L_\nu|n_\mu\rangle=2i\,\delta_{\mu\nu}.$$

Thus $\mathbf l_{n_\mu}=2\mathbf e_\mu$, and

$$\Delta g=-\frac{8\lambda}{\Delta},\qquad \delta\equiv\frac{\Delta g}{2}=-\frac{4\lambda}{\Delta}.$$

## 6. Result for two $d^3$ ions

**Antisymmetric exchange.** Let $j_{1\mu}=J(n_\mu g;gg)$ and $j_{2\mu}=J(gn'_\mu;gg)$. The formula for $\mathbf D$ becomes

$$\mathbf D=-\frac{2\lambda}{\Delta}(\mathbf j_1-\mathbf j_2)=\frac{\delta}{2}(\mathbf j_1-\mathbf j_2),$$

$$\boxed{\;|\mathbf D|=\frac{|\Delta g|}{2}\,J\,f,\qquad f=\frac{|\mathbf j_1-\mathbf j_2|}{2J}\quad(J>0)\;}$$

The number $f$ is the symmetry factor. It vanishes for a bond with an inversion centre.

**Symmetric exchange.** Three simplifications follow from the cubic field.

- $B_{\mu\nu}=4\delta_{\mu\nu}/\Delta^2$ has no traceless part.
- The $T_2$ states contribute nothing to $C^s$. Their elements are $\langle n_\mu|L_\nu|n_\rho\rangle=\tfrac14\langle g|L_\mu L_\nu L_\rho|g\rangle$. Twofold rotations allow this only for three different indices in the cubic axes. Threefold rotations make it cyclic, and reality of $|g\rangle$ makes it change sign when the product is reversed. It is therefore proportional to $\epsilon_{\mu\nu\rho}$, which has no part symmetric in $\mu,\nu$.
- The remaining excited level of $^4F$ is $T_1$. As a further premise, exchange has no elements between $|gg\rangle$ and states with one ion in $T_1$ and the other in $|g\rangle$. Then $C^s=0$.

Define $a_{1,\mu\nu}=J(n_\mu g;n_\nu g)$, $a_{2,\mu\nu}=J(gn'_\mu;gn'_\nu)$ and $b_{\mu\nu}=J(n_\mu g;gn'_\nu)+J(n_\mu n'_\nu;gg)$. For $S=\tfrac32$, $\eta=\tfrac65$ and $\eta+\tfrac12=\tfrac{17}{10}$. With $4\lambda^2/\Delta^2=\delta^2/4$,

$$\boxed{\;G=\left(\frac{\Delta g}{2}\right)^2\frac14\left[\frac{17}{10}(a_1+a_2)-\frac12b^s\right]_{\text{traceless}}\;}$$

When the exchange elements are of order $J$, and their symmetry combinations do not cancel, $D$ is of order $(|\Delta g|/g)J$ and $G$ of order $(\Delta g/g)^2J$, with $g=2$ in these ratios.

## 7. Numerical illustration: a model Cr–O–Cr bond of YCrO$_3$

All parameters in this section are assumed; the results belong to the model bond. The ions have $\lambda=$ 10 meV, $\Delta=$ 2 eV and $J=$ 2 meV.

**Symmetry of the bond.** Let the bent Cr–O–Cr bridge lie in a mirror plane with normal $z$, and let a twofold axis in this plane, along $x$, exchange the two Cr ions.

- The mirror reverses $L_x$ and $L_y$ and keeps $L_z$. Hence $|n_x\rangle$ and $|n_y\rangle$ have the opposite mirror parity to $|g\rangle$, and only $j_{1z}$ and $j_{2z}$ can be nonzero.
- The twofold rotation reverses $L_z$. It maps $|n_z\rangle$ to $-|n'_z\rangle$ when it maps $|g\rangle$ to $|g'\rangle$, so $j_{2z}=-j_{1z}$.

The two contributions to $\mathbf D$ therefore add, and $\mathbf D$ is normal to the plane of the bridge. Take $j_{1z}=$ 1 meV.

**Step 1, $g$ shift.**

$$\Delta g=-\frac{8\lambda}{\Delta}=−0.0400,\qquad g=2+\Delta g=1.96.$$

**Step 2, antisymmetric exchange.**

$$D_z=\frac{\Delta g}{4}(j_{1z}-j_{2z})=−0.0200\ \text{meV},\qquad \frac{|D_z|}{J}=0.0100.$$

The symmetry factor is $f=$ 0.500.

**Step 3, symmetric exchange.** Take $a_1=a_2$ diagonal, with $a_{xx}=a_{yy}=$ 1 meV and $a_{zz}=$ 3 meV. Let $b_{zz}=$ 1 meV be the one nonzero element of $b$. The traceless $zz$ parts are

$$\tilde a_{zz}=\tfrac23(a_{zz}-a_{xx})=1.33\ \text{meV},\qquad \tilde b_{zz}=\tfrac23b_{zz}=0.667\ \text{meV}.$$

Therefore

$$G_{zz}=\left(\frac{\Delta g}{2}\right)^2\frac14\left[\frac{17}{5}\tilde a_{zz}-\frac12\tilde b_{zz}\right]=4.20 × 10⁻⁴\ \text{meV},\qquad \frac{G_{zz}}{J}=2.10 × 10⁻⁴,$$

and $G_{xx}=G_{yy}=-G_{zz}/2$.

**Answer.** The model bond has $|D_z|=$ 0.0200 meV and $G_{zz}=$ 4.20 × 10⁻⁴ meV, in the order $G_{zz}<|D_z|<J$.